Dear colleague,

A standard state for an adsorbate fixes the condition at which its activity equals one. I derive this condition below for a mobile layer and for a layer bound to sites. I then show that the rates do not depend on the choice, provided the equilibrium constant and the activity share it. The numbers at the end are for a model of methane on the (111) face of a platinum contact film.

\section*{Premises and notation}

The gas is ideal, with pressure $p$, temperature $T$ and molecular mass $m$. I write $k$ for Boltzmann's constant, $R=N_{\mathrm A}k$, and
\begin{equation}
\Lambda=\frac{h}{\sqrt{2\pi mkT}}
\label{eq:lambda}
\end{equation}
for the thermal wavelength. The surface has area $A$ and holds $N$ molecules, so the adsorbed concentration is $n=N/A$.

Energies are measured from a gas molecule at rest in its internal ground state. Rotation and internal vibration are taken to contribute the same factor to the partition function in the gas and on the surface. This factor cancels between the two phases, and I leave it out of all entropies below. An adsorbed molecule has potential energy $-\varepsilon$. Its vertical motion stays in the lowest state, whose energy is included in $-\varepsilon$.

Translation is classical and dilute: $n\Lambda^2\ll1$ on the surface and $p\Lambda^3/kT\ll1$ in the gas. Adsorbed molecules do not interact, except that in the site model no site holds two of them. Numbers of molecules and of sites are large, so that Stirling's formula $\ln N!=N\ln N-N$ may be used.

\section*{Entropy of a gas in $d$ dimensions}

Consider a molecule free to move in a $d$-dimensional box of side $L$. Each direction contributes a length $L$ and a momentum integral $h^{-1}\int e^{-u^2/2mkT}\,du=1/\Lambda$. The partition function of one molecule is therefore $(L/\Lambda)^d$, apart from the potential energy $w_d$, with $w_3=0$ and $w_2=-\varepsilon$. Dividing the product of $N$ such factors by $N!$ and applying Stirling's formula gives the free energy
\begin{equation}
F_d=Nw_d-NkT\left[\ln\frac{L^d}{N\Lambda^d}+1\right].
\label{eq:F}
\end{equation}
Since $\Lambda^{-d}$ is proportional to $T^{d/2}$, the derivative $S=-\partial F/\partial T$ at fixed $N$ and $L$ is
\begin{equation}
S_d=Nk\left[\ln\frac{L^d}{N\Lambda^d}+1+\frac d2\right].
\label{eq:Sd}
\end{equation}
In three dimensions the volume per molecule at the standard pressure $p_0$ is $kT/p_0$. Per mole, equation \eqref{eq:Sd} then gives
\begin{equation}
S_{3}^\circ=R\left[\ln\frac{kT}{p_0\Lambda^3}+\frac52\right],
\qquad
S_{2}=R\left[\ln\frac{1}{n\Lambda^2}+2\right].
\label{eq:S23}
\end{equation}
The first of these is the Sackur--Tetrode entropy.

\section*{The two-thirds convention}

The mobile layer keeps two of the three translational directions. One may therefore define its standard concentration $n_0$ by requiring $S_2(n_0)=\frac23S_3^\circ$. With \eqref{eq:S23} this reads
\begin{equation}
-\ln n_0-2\ln\Lambda+2=\frac23\ln\frac{kT}{p_0}-2\ln\Lambda+\frac53 .
\end{equation}
The wavelength cancels, and with it the molecular mass. What remains is
\begin{equation}
n_0=e^{1/3}\left(\frac{p_0}{kT}\right)^{2/3}.
\label{eq:n0}
\end{equation}
This standard concentration depends on temperature as $T^{-2/3}$.

The chemical potential follows from \eqref{eq:F} as $\mu=\partial F/\partial N$ at fixed $T$ and $L$. With $V/N=kT/p$ for the gas,
\begin{equation}
\mu_{\mathrm g}=kT\ln\frac{p\Lambda^3}{kT},
\qquad
\mu_2=-\varepsilon+kT\ln(n\Lambda^2).
\label{eq:mu}
\end{equation}
Writing $\mu_2=\mu_2^\circ+kT\ln a$ with $\mu_2^\circ=\mu_2(n_0)$ identifies the activity as $a=n/n_0$.

For a comparison with the site model we also need the differential entropy, $\partial S/\partial N$ at fixed $T$ and $A$. Per mole it is
\begin{equation}
\bar s_2=R\left[\ln\frac1{n\Lambda^2}+1\right]=S_2-R .
\label{eq:s2}
\end{equation}
Please keep the two entropies apart: $S_2$ is the average over the layer, while $\bar s_2$ belongs to the next molecule added.

\section*{The lattice gas}

Now let the surface have $M$ equivalent sites, with $n_{\mathrm s}=M/A$ and coverage $\theta=N/M$. The mean-field premise is that all $W=M!/[N!(M-N)!]$ arrangements are equally probable. Stirling's formula gives
\begin{equation}
\ln W=M\ln M-N\ln N-(M-N)\ln(M-N).
\end{equation}
Differentiating with respect to $N$ at fixed $M$ and multiplying by $R$ yields the differential configurational entropy
\begin{equation}
\bar s_{\mathrm{conf}}=R\ln\frac{M-N}{N}=-R\ln\frac{\theta}{1-\theta}.
\label{eq:sconf}
\end{equation}
It vanishes at $\theta=\frac12$. The average configurational entropy per mole of adsorbate does not vanish there: $R\ln W/N$ equals $2R\ln2$ at half coverage.

Let $q$ be the partition function for lateral motion within one site. The free energy is $F=-N\varepsilon-NkT\ln q-kT\ln W$, and its derivative with respect to $N$ is
\begin{equation}
\mu_{\mathrm L}=-\varepsilon-kT\ln q+kT\ln\frac{\theta}{1-\theta}.
\label{eq:muL}
\end{equation}
With the standard state at $\theta=\frac12$ the last term is $kT\ln a_{\mathrm L}$, where $a_{\mathrm L}=\theta/(1-\theta)$.

To compare the two models I take each site to be a flat cell of area $1/n_{\mathrm s}$, in which the molecule moves classically. Then $q=1/(n_{\mathrm s}\Lambda^2)$, which is proportional to $T$. The motion within the cell thus contributes $R(\ln q+1)$ per mole. Adding \eqref{eq:sconf} and using $n=\theta n_{\mathrm s}$, we find
\begin{equation}
\bar s_{\mathrm L}=R(\ln q+1)-R\ln\frac{\theta}{1-\theta}
=\bar s_2+R\ln(1-\theta).
\label{eq:compare}
\end{equation}
At equal concentration the two differential entropies differ by the blocking term $R\ln(1-\theta)$, which tends to zero with the coverage.

\section*{Why the rates do not change}

Define the adsorption equilibrium constant by
\begin{equation}
K=\exp\left[-\frac{\mu^\circ-\mu_{\mathrm g}^\circ}{kT}\right],
\label{eq:K}
\end{equation}
where $\mu_{\mathrm g}^\circ$ is taken at $p_0$ and $\mu^\circ$ in the chosen standard state of the layer. Let $p^*$ be the gas pressure that would be in equilibrium with the layer as it stands. Equating $\mu^\circ+kT\ln a$ to $\mu_{\mathrm g}^\circ+kT\ln(p^*/p_0)$ gives
\begin{equation}
\frac{p^*}{p_0}=\frac aK .
\label{eq:pstar}
\end{equation}

The desorption rate per area is taken to depend on the state of the layer and not on the gas above it. It then equals the adsorption rate that the layer would have at $p^*$, by detailed balance. The Hertz--Knudsen flux with sticking probability $s(\theta)$ gives
\begin{equation}
r_{\mathrm{des}}=\frac{s(\theta)\,p^*}{\sqrt{2\pi mkT}}
=\frac{s(\theta)\,p_0}{\sqrt{2\pi mkT}}\,\frac aK .
\label{eq:rdes}
\end{equation}

Suppose you prefer another standard state, with potential $\mu^{\circ\prime}$. The potential $\mu$ of the actual layer is the same, so the new activity is $a'=ca$ with $c=\exp[(\mu^\circ-\mu^{\circ\prime})/kT]$. Equation \eqref{eq:K} gives $K'=cK$ with the same $c$. Hence $a'/K'=a/K$, and the rate \eqref{eq:rdes} is unchanged. If you combine $a'$ with the old $K$, the desorption rate is wrong by the factor $c$.

The cancellation can be made explicit. For the mobile layer, \eqref{eq:mu} and \eqref{eq:K} give
\begin{equation}
K_2=\frac{p_0\Lambda}{n_0kT}\,e^{\varepsilon/kT}.
\label{eq:K2}
\end{equation}
Insert this and $a=n/n_0$ into \eqref{eq:rdes}, with a constant sticking probability $s$ and $\sqrt{2\pi mkT}=h/\Lambda$:
\begin{equation}
r_{\mathrm{des}}=s\,\frac{kT}{h}\,n\,e^{-\varepsilon/kT}.
\label{eq:final}
\end{equation}
Neither $n_0$ nor $p_0$ remains.

For the lattice gas, \eqref{eq:muL} gives $K_{\mathrm L}=q\,(p_0\Lambda^3/kT)\,e^{\varepsilon/kT}$. Let sticking require an empty site, $s(\theta)=s(1-\theta)$. The factor $1-\theta$ cancels the denominator of $a_{\mathrm L}$, and
\begin{equation}
r_{\mathrm{des}}=s\,\frac{kT}{h}\,\frac{\theta}{q\Lambda^2}\,e^{-\varepsilon/kT}.
\label{eq:finalL}
\end{equation}
With $q=1/(n_{\mathrm s}\Lambda^2)$ this is again \eqref{eq:final}.

One quantity you may extract from data does depend on the convention: the slope of $\ln K$ against $1/T$. At fixed $n_0$, equation \eqref{eq:K2} gives the slope $\varepsilon/k+\frac32T$. If $n_0$ is instead re-evaluated from \eqref{eq:n0} at each temperature, the slope is $\varepsilon/k+\frac56T$. The molar heats read from the two slopes differ by $\frac23RT$.

\section*{Methane on a model Pt(111) surface}

Take $T=100$~K, $p_0=100$~kPa (1 bar) and $m=16.04$~amu, with an adsorbed concentration $n=0.1$~nm$^{-2}$. The surface is a model with assumed parameters: site density $n_{\mathrm s}=5$~nm$^{-2}$, binding energy $\varepsilon=0.16$~eV and sticking probability $s=0.5$ in both descriptions.

The wavelength is $\Lambda=0.0436$~nm, so $n\Lambda^2<10^{-3}$, and the cell has $q=105$. The Sackur--Tetrode entropy is $S_3^\circ=121$~J\,mol$^{-1}$\,K$^{-1}$. Two thirds of it, 80.5~J\,mol$^{-1}$\,K$^{-1}$, is the entropy of the mobile layer at $n_0=0.242$~nm$^{-2}$. At 298.15~K the same formula gives $n_0=0.117$~nm$^{-2}$.

The standard differential entropies are 72.2~J\,mol$^{-1}$\,K$^{-1}$ for the mobile layer at $n_0$ and 47.0~J\,mol$^{-1}$\,K$^{-1}$ for the lattice gas at $\theta=\frac12$. At the actual concentration, where $\theta=0.0200$, they are 79.56 and 79.39~J\,mol$^{-1}$\,K$^{-1}$. The large difference between the standard values thus comes mainly from the different reference concentrations.

The table compares three conventions. The second is the mobile layer with its standard concentration set to $n_0'=1$~nm$^{-2}$.

\begin{center}
\begin{tabular}{lcccc}
\hline
Standard state & $a$ & $p_0/K$ (Pa) & $p^*$ (Pa) & $r_{\mathrm{des}}$ (nm$^{-2}$\,s$^{-1}$)\\
\hline
Mobile, $n_0$ & 0.412 & 0.0663 & 0.0274 & 900\\
Mobile, $n_0'$ & 0.100 & 0.274 & 0.0274 & 900\\
Lattice, $\theta=\frac12$ & 0.0204 & 1.37 & 0.0279 & 900\\
\hline
\end{tabular}
\end{center}

The first two rows share one equilibrium pressure. In the third, $p^*$ is larger by $1/(1-\theta)$, and the sticking probability is smaller by the inverse factor. All three desorption rates agree.

If you took $K$ from the first row and $a$ from the second, you would obtain 218~nm$^{-2}$\,s$^{-1}$. This is the correct rate multiplied by $n_0/n_0'=0.242$, an error of bookkeeping and not of the surface model.